# The buffer equation for Ni–NiO at 1 bar and 1 GPa

Dear colleague,

A set of condensed phases that can take up or release a gas X$_2$ fixes the fugacity of that gas once temperature, pressure and compositions are set. I write the reaction as

$$\sum_i r_i\,\mathrm{M}_i+\nu\,\mathrm{X}_2=\sum_j s_j\,\mathrm{N}_j ,$$

with condensed reactants M$_i$ and condensed products N$_j$. The equilibrium fugacity $f$ then obeys

$$\log\frac{f}{P^\circ}=\frac{A}{T}+B+\frac{C\,(P-P_0)}{T}+\frac{1}{\nu}\log Q , \tag{1}$$

$$A=\frac{\Delta H}{\nu R\ln 10},\qquad B=-\frac{\Delta S}{\nu R\ln 10},\qquad C=\frac{\Delta V}{\nu R\ln 10},\qquad Q=\frac{\prod_j a_j^{s_j}}{\prod_i a_i^{r_i}} .$$

For your pair the reaction is Ni + ½ O$_2$ = NiO, so $\nu=1/2$ and $Q=a_{\rm NiO}/a_{\rm Ni}$.

## Conventions

- $\log$ is the decimal logarithm and $\ln$ the natural one.
- $\Delta$ means products minus reactants for the reaction as written, which consumes $\nu$ moles of X$_2$.
- $\Delta H$ and $\Delta S$ include the gas. They refer to pure condensed phases at the reference pressure $P_0$ and to X$_2$ as an ideal gas at $P^\circ=1$ bar.
- $\Delta V=\sum_j s_jV_j-\sum_i r_iV_i$ contains the condensed phases and leaves out the gas.
- $P$ is the hydrostatic pressure on the condensed phases.
- Each activity $a$ is measured against the pure phase at the same $T$ and $P$, so a pure phase has $a=1$.

The gas may have a pressure $p$ of its own, and X$_2$ may be a fraction $x$ of it. With $\bar V$ the partial molar volume of X$_2$ in the gas, its fugacity is defined at constant $T$ and $x$ by

$$RT\,d\ln f=\bar V\,dp,\qquad \frac{f}{xp}\to1\ \text{ as }\ p\to0 . \tag{2}$$

Subtracting $RT\,d\ln p$ and integrating from zero pressure gives the link between fugacity and pressure:

$$\ln\frac{f}{xp}=\int_0^{p}\left(\frac{\bar V}{RT}-\frac1{p'}\right)dp' . \tag{3}$$

The equation of state of the gas supplies $\bar V$.

## First derivation: the minimum of a potential

**The potential.** Hold the condensed phases at fixed $T$ and $P$ and let them exchange X$_2$ with a reservoir whose chemical potential is $\mu_X$. Let $G_c$ be the Gibbs energy of the condensed phases and $N_X$ the moles of X$_2$ bound in them. The second law, applied to the phases and their surroundings together, makes

$$\Omega=G_c-N_X\,\mu_X$$

a minimum at equilibrium.

**The stationary point.** Let the reaction advance by $d\xi$. The amounts change by $dn_i=-r_i\,d\xi$, $dn_j=s_j\,d\xi$ and $dN_X=\nu\,d\xi$. At constant $T$ and $P$ the Gibbs–Duhem relation removes the terms in which the chemical potentials themselves change, and what remains is

$$\frac{d\Omega}{d\xi}=\sum_j s_j\mu_j-\sum_i r_i\mu_i-\nu\mu_X . \tag{4}$$

Equilibrium between coexisting phases requires this derivative to vanish.

**The condensed phases.** For a pure phase $k$, $(\partial G_k/\partial P)_T=V_k$. With $V_k$ independent of pressure, integration from $P_0$ to $P$ adds $V_k(P-P_0)$. The definition of activity adds the dilution term, so

$$\mu_k=H_k-TS_k+V_k(P-P_0)+RT\ln a_k , \tag{5}$$

where $H_k$ and $S_k$ belong to the pure phase at $T$ and $P_0$.

**The gas.** At constant $T$ and $x$, $d\mu_X=\bar V\,dp$, which equals $RT\,d\ln f$ by (2). At low pressure the ideal-gas law gives $\mu_X=\mu_X^\circ+RT\ln(xp/P^\circ)$, and there $f=xp$. Hence at every pressure

$$\mu_X=\mu_X^\circ+RT\ln\frac{f}{P^\circ},\qquad \mu_X^\circ=H_X^\circ-TS_X^\circ . \tag{6}$$

**Assembly.** Put (5) and (6) into (4) and set the derivative to zero. The enthalpies combine to $\Delta H$, the entropies to $\Delta S$, the condensed volumes to $\Delta V$, and the activity terms to $RT\ln Q$:

$$\nu RT\ln\frac{f}{P^\circ}=\Delta H-T\Delta S+\Delta V(P-P_0)+RT\ln Q . \tag{7}$$

Division by $\nu RT\ln10$ gives (1). The gas volume is absent from $C$ because the gas enters (4) through its fugacity, whatever pressure produces that fugacity.

**The two sides of the line.** If the reservoir imposes a fugacity $f_r$ instead of $f$, (4) becomes

$$\frac{d\Omega}{d\xi}=\nu RT\ln\frac{f}{f_r} .$$

For pure phases this slope does not depend on $\xi$. When $f_r>f$ it is negative, and the reaction runs forward until a reactant is used up. When $f_r<f$ it runs backward until a product is used up. Equation (1) with $Q=1$ is therefore the boundary between the metal field and the oxide field in a predominance diagram of $\log f$ against $1/T$.

## Second derivation: a ledger of heat and work

This route uses neither a Gibbs energy nor a chemical potential. It computes the work of one reversible device in two ways.

**The device.** A steady-flow apparatus sits in a heat bath at $T$. Pure condensed reactants enter at $P_0$, and pure condensed products leave at $P_0$. The gas enters pure, at a pressure $p_l$ that will be taken to zero. The streams have no kinetic or gravitational energy to account for. I count shaft work $W$ as positive when the device delivers it, and I count it for one unit of reaction.

**First count, from heat.** The first law for steady flow reads $\mathcal Q-W=\Delta H_l$, where $\mathcal Q$ is the heat absorbed and $\Delta H_l$ is the enthalpy of the leaving streams minus that of the entering ones. Reversible operation at one temperature makes $\mathcal Q=T\Delta S_l$. As $p_l\to0$ the gas becomes ideal. Its enthalpy is then that of the standard state, and its molar entropy exceeds the standard value by $R\ln(P^\circ/p_l)$. The gas is consumed, so

$$W=T\left[\Delta S-\nu R\ln\frac{P^\circ}{p_l}\right]-\Delta H . \tag{8}$$

**Second count, from the steps.** A reversible steady-flow step at constant temperature that takes a stream of fixed composition from one pressure to another delivers $-\int V\,dp$. The device works in five steps.

1. *Reactants are compressed from $P_0$ to $P$.* With constant volumes this delivers $-\sum_i r_iV_i(P-P_0)$.

2. *Reactants pass into the working solutions at $T$ and $P$.* Let pure reactant $i$ have a vapour of fugacity $f_i^*$ and let its solution have a vapour of fugacity $f_i$, so that $a_i=f_i/f_i^*$. Draw vapour off the pure phase through a membrane, expand it reversibly from $f_i^*$ to $f_i$, and let it condense into the solution. The two phase changes occur at equilibrium and turn no shaft. By (2) the expansion delivers $RT\ln(f_i^*/f_i)=-RT\ln a_i$ per mole. All reactants together deliver $-\sum_i r_iRT\ln a_i$.

3. *The gas is brought from $p_l$ to the pressure at which it is in equilibrium with the working phases.* By (2) this delivers $-\nu RT\ln(f/p_l)$, since the fugacity at $p_l$ tends to $p_l$ itself.

4. *The reaction takes place.* The gas enters the reaction chamber through a membrane that passes X$_2$ and carries the difference between $P$ and the gas pressure. Reactants arrive as fast as they are consumed and products leave as fast as they form, so the compositions stay fixed. The chamber is at equilibrium and has no shaft, so it delivers nothing.

5. *Products leave the solutions and return to $P_0$.* Withdrawal is step 2 reversed and delivers $+\sum_j s_jRT\ln a_j$. The release of pressure delivers $+\sum_j s_jV_j(P-P_0)$.

The sum is

$$W=-\nu RT\ln\frac{f}{p_l}+\Delta V(P-P_0)+RT\ln Q . \tag{9}$$

**Balance.** Equate (8) and (9). The term $\nu RT\ln p_l$ stands on both sides and cancels, which leaves

$$-\nu RT\ln\frac{f}{P^\circ}+\Delta V(P-P_0)+RT\ln Q=T\Delta S-\Delta H .$$

Solved for the fugacity, this is

$$\nu RT\ln\frac{f}{P^\circ}=\Delta H-T\Delta S+\Delta V(P-P_0)+RT\ln Q ,$$

and division by $\nu RT\ln10$ again gives (1).

The ledger also explains the sign of the pressure term. If the products take more room than the reactants, squeezing the reactants costs less work than the release of the products returns. The gas must then be supplied at a higher fugacity, at the cost of just that surplus.

## What each route assumes

**Both routes** assume thermal equilibrium at one temperature, hydrostatic pressure on the condensed phases, and a gas that becomes ideal at low pressure. Both take the condensed volumes as independent of pressure. For $A$, $B$ and $C$ to be constants, $\Delta H$, $\Delta S$ and $\Delta V$ must also be independent of temperature over the interval used.

**The first route** assumes that the condensed phases have a Gibbs energy that depends on $T$, $P$ and the amounts and is proportional to the size of the system, because the Gibbs–Duhem relation rests on that. It also assumes a reservoir large enough to keep $\mu_X$ fixed. It needs no apparatus and no vapour of the condensed components.

**The second route** assumes the first law for steady flow and the relation between reversible heat and entropy. It further assumes ideal membranes, reversible compression and a vapour through which each dissolved component can be moved. It needs no minimum principle.

Two of the shared premises can be relaxed within the same algebra.

*Heat capacity.* Let the reaction have a constant heat capacity difference $\Delta C_p$, and let $A$ and $B$ be formed from $\Delta H$ and $\Delta S$ at a temperature $T_0$. Then $\Delta H$ grows by $\Delta C_p(T-T_0)$ and $\Delta S$ by $\Delta C_p\ln(T/T_0)$, and the right side of (1) gains

$$\frac{\Delta C_p}{\nu R\ln10}\left[1-\frac{T_0}{T}-\ln\frac{T}{T_0}\right] .$$

The bracket is zero at $T_0$ and negative on both sides of it, so a positive $\Delta C_p$ bends the line downward.

*Compressibility.* Let each pure phase have a constant isothermal bulk modulus $K_k$, so that $V_k(P)=V_k\,e^{-(P-P_0)/K_k}$. In both routes $V_k(P-P_0)$ is then replaced by

$$\int_{P_0}^{P}V_k(P')\,dP'=V_kK_k\left[1-e^{-(P-P_0)/K_k}\right] . \tag{10}$$

## Numbers for your pair

I take $P_0=1$ bar and a model with assumed reaction values $\Delta H=$ −235 kJ/mol and $\Delta S=$ −85 J/(mol K). The volume of the oxide comes from the compiled cubic lattice constant of NiO, 4.171 Å (Peitao Liu 2019). The rock-salt cell holds four formula units, so

$$V_{\rm NiO}=\frac{N_{\rm A}a^3}{4} ,$$

which is 10.92 cm³/mol. For the metal I assume a molar volume of 6.6 cm³/mol. Both volumes are used unchanged at all temperatures below. The difference is $\Delta V=$ 4.32 cm³/mol, and the coefficients of the model are

- $A=$ −24550 K,
- $B=$ 8.880,
- $C=$ 451.8 K/GPa.

For pure Ni and pure NiO, equation (1) gives:

| $T$ (K) | $\log(f/P^\circ)$ at 1 bar | $\log(f/P^\circ)$ at 1 GPa | shift |
|---|---|---|---|
| 1000 | -15.67 | -15.22 | 0.452 |
| 1200 | -11.58 | -11.20 | 0.376 |
| 1400 | -8.66 | -8.33 | 0.323 |

Pressure raises the buffer fugacity here because the model's oxide takes more room than its metal. At a fixed imposed fugacity, pressure therefore enlarges the metal field. Four consequences bear on your runs.

**Slope.** At fixed $P$ and $Q$, a plot of $\log f$ against $1/T$ has the slope $A+C(P-P_0)$. The enthalpy read from that slope is $\Delta H+\Delta V(P-P_0)$. At 1 GPa it is −230.7 kJ/mol in the model, against −235 kJ/mol at 1 bar.

**Temperature equivalent.** To keep the fugacity at its 1 bar value while the pressure rises, the temperature must move from $T$ to $T'$ with $[A+C(P-P_0)]/T'=A/T$, so

$$T'=T\left[1+\frac{C(P-P_0)}{A}\right] .$$

From 1200 K and 1 bar, the step to 1 GPa calls for cooling by 22.1 K.

**Diluted metal.** Suppose the nickel is alloyed with a component that does not oxidise, to an assumed activity of 0.5 at 1 GPa, while the oxide stays pure. Then $Q=1/a_{\rm Ni}$, and the last term of (1) is $-2\log a_{\rm Ni}=$ 0.602. At 1200 K and 1 GPa the result is $\log(f/P^\circ)=$ -10.60. A diluted metal needs a higher fugacity to oxidise. A diluted oxide has the opposite effect, because $a_{\rm NiO}$ stands in the numerator of $Q$.

**Activity read from a fugacity.** If you measure $f$ at pressure $P$ over an alloy with pure oxide and evaluate it with the 1 bar line, you obtain an apparent activity

$$a_{\rm app}=a_{\rm Ni}\,\exp\left[-\frac{\Delta V(P-P_0)}{RT}\right] .$$

At 1200 K and 1 GPa the factor is 0.648. Pure nickel would then pass for an alloy.

**Size of the compressibility term.** For the metal I use the compiled bulk modulus of Ni, 187.6 GPa (Changle Li 2021, 0 K), as the constant modulus of the model. For the oxide I assume 200 GPa. Equation (10) then changes $\log f$ at 1200 K and 1 GPa by −8.4 × 10⁻⁴, which is less than a hundredth of the pressure shift itself.

## From fugacity to gas pressure

Equation (1) ends at a fugacity, and (3) converts it. As a model gas I take a mixture with the equation of state

$$V=\frac{nRT}{p}+\sum_k n_kb_k ,$$

where $n$ is the total amount and each $b_k$ is a constant excluded volume. Differentiation with respect to the amount of X$_2$ gives $\bar V=RT/p+b$, with $b$ the value for X$_2$. Equation (3) then yields

$$f=x\,p\,e^{bp/RT} . \tag{11}$$

I assume $b=$ 20 cm³/mol for oxygen. Two arrangements of the experiment give different pressures.

**Oxygen alone behind a membrane.** Here $x=1$ and $p$ is the oxygen pressure itself, while the solids carry $P$. From (11), $p=f\,e^{-bp/RT}$. For $b>0$ this makes $p$ smaller than $f$, and therefore $p>f\,e^{-bf/RT}>f(1-bf/RT)$. The relative difference between pressure and fugacity is thus below $bf/RT$, which for pure Ni–NiO at 1200 K and 1 GPa is 1.3 × 10⁻¹⁵. The oxygen pressure is 6.28 × 10⁻⁷ Pa, against 2.64 × 10⁻⁷ Pa with the solids at 1 bar.

**Oxygen dissolved in the pressure fluid.** Let the solids sit in a carrier fluid that neither reacts with them nor dissolves in them. Now $p=P$, and the partial pressure is

$$xP=f\,e^{-bP/RT} .$$

At 1200 K and 1 GPa the exponential $e^{bP/RT}$ is 7.42, so the partial pressure is 8.46 × 10⁻⁸ Pa, against 2.64 × 10⁻⁷ Pa at 1 bar. The fugacity has risen and the partial pressure has fallen. Combining (1) with (11) at fixed $T$ and $Q$ shows why:

$$\frac{\partial\log(xP)}{\partial P}=\frac{\Delta V/\nu-b}{RT\ln10} . \tag{12}$$

The condensed phases contribute $\Delta V/\nu=$ 8.65 cm³ per mole of O$_2$, which is less than the assumed $b$. The sign of the pressure effect thus depends on the quantity you report. For the fugacity the condensed volumes decide it. For the partial pressure in a dense fluid, the excluded volume of the gas enters as well.